# Attachment instability of an electronegative plasma at fixed current density

**The model.** A weakly ionized column contains electrons of density $n$, negative ions of density $m$ and positive ions of density $p$, with $p=n+m$. The field $E>0$ points along $x$, and electrons drift towards $-x$ with speed $v(E)$. Each electron ionizes at the rate $\nu_i(E)$ and attaches at the rate $\nu_a(E)$; each negative ion loses its electron to a neutral detacher at the rate $k_d$; positive and negative ions recombine with coefficient $\beta$. Without transport the balances are

$$\dot n=(\nu_i-\nu_a)n+k_dm,\qquad \dot m=\nu_a n-k_dm-\beta m p .$$

Detachment is a loss of negative ions and a source of electrons. The electron losses are attachment and, in a fuller model, wall loss and electron-ion recombination.

The rates follow the local, instantaneous field. Gas density, gas temperature and detacher density do not change during the motion. The ions' share of the current, electron diffusion, wall loss and electron-ion recombination are left out until part (h). A hat denotes a logarithmic slope in the field, $\hat\nu=d\ln\nu/d\ln E$, and the drift speed enters through

$$\frac1s=\frac{d\ln v}{d\ln E},\qquad s>0 .$$

## (a) The steady state

**Find the ratio $\alpha=m/n$ and the density $p$ at a given field. When does a steady state with detachment exist?**

**Solution.** Dividing the electron balance by $n$ gives

$$k_d\alpha=\nu_a-\nu_i\equiv D .$$

Adding the two balances removes attachment and detachment, which only exchange electrons and negative ions. What remains is $\nu_i n=\beta mp$, hence

$$\beta p=\frac{\nu_i}{\alpha},\qquad n=\frac{p}{1+\alpha}=\frac{\nu_i}{\beta\alpha(1+\alpha)} .$$

Positive densities require $D>0$: attachment exceeds ionization, and detachment returns the difference. The field fixes $\alpha$ and $n$, and so the current density $j=env$. Read the other way, the imposed current selects the field, and does so uniquely if the static $j(E)$ is monotonic.

## (b) What fixed current does to the field

**A small perturbation varies as $e^{ikx+\lambda t}$. Relate $\delta E$ to $\delta n$.**

**Solution.** Charge conservation, $\partial_t\rho+\partial_xj=0$, and Gauss's law, $\rho=\varepsilon_0\partial_xE$, combine into

$$\partial_x\left(j+\varepsilon_0\partial_tE\right)=0 .$$

For $k\neq0$ the perturbation of the total current therefore vanishes, whatever the external circuit does. For the uniform mode, $k=0$, the circuit must hold the current. With electrons carrying the conduction current,

$$e\left(v\,\delta n+\frac{nv}{sE}\,\delta E\right)+\varepsilon_0\lambda\,\delta E=0 .$$

The ratio of the last term to the middle one is $\lambda\tau_M$, where $\tau_M=\varepsilon_0sE/(env)$ is the Maxwell relaxation time. For $|\lambda|\tau_M\ll1$,

$$\frac{\delta E}{E}=-s\,\frac{\delta n}{n}.$$

Where electrons are scarce, the field rises to keep the flux $nv$ constant. Since this flux is uniform to the same order, its divergence drops out of electron continuity. The displacement current leaves a divergence $ik\varepsilon_0\lambda\,\delta E/e$, whose size relative to $\lambda\,\delta n$ is $k\varepsilon_0sE/(en)=kv\tau_M$. Gauss's law gives the same ratio for the departure from $\delta p=\delta n+\delta m$. Both approximations thus need $kv\tau_M\ll1$.

## (c) Linearized electron continuity

**Hold the negative ions frozen, $\delta m=0$. Find the growth rate and the condition for instability.**

**Solution.** Both the density and the rates vary:

$$\dot{\delta n}=(\nu_i-\nu_a)\,\delta n+n\left(\nu_i\hat\nu_i-\nu_a\hat\nu_a\right)\frac{\delta E}{E}.$$

Define $G=\nu_a\hat\nu_a-\nu_i\hat\nu_i$, the rise of net attachment per unit of $\ln E$. Inserting $\delta E/E=-s\,\delta n/n$ turns the second term into $+sG\,\delta n$, because two minus signs meet. Thus

$$\boxed{\gamma_f=sG-(\nu_a-\nu_i)},\qquad \text{unstable if } sG>\nu_a-\nu_i=k_d\alpha .$$

A local loss of electrons raises the field, and the higher field raises attachment. Two things oppose the further loss. Ionization also rises with field, which lowers $G$. The detachment supply $k_dm$ does not fall when $n$ falls, which gives the term $-D$. Attachment that merely increases with field is therefore not sufficient. Sorting the condition by process gives

$$\nu_a(s\hat\nu_a-1)>\nu_i(s\hat\nu_i-1).$$

When ionization is negligible this becomes $\hat\nu_a>1/s$. At fixed flux $n\propto E^{-1/s}$, so the condition says that the attachment rate per volume, $\nu_an$, increases with field even though there are fewer electrons to attach.

At a given field, $\gamma_f$ does not depend on $k_d$. A weaker detachment rate is met by a larger $\alpha$, and the product $k_d\alpha$ stays equal to $D$.

## (d) The current-field curve on the fast time scale

**At frozen $m$, let the electrons balance at each field. How does the slope of the resulting $j(E)$ decide stability?**

**Solution.** The fast balance is $n=k_dm/(\nu_a-\nu_i)$. Because $dD/d\ln E=G$,

$$\left.\frac{d\ln n}{d\ln E}\right|_m=-g,\qquad g=\frac{G}{D},\qquad \left.\frac{d\ln j}{d\ln E}\right|_m=\frac1s-g .$$

The growth rate can be written as

$$\gamma_f=D(sg-1)=-sD\left.\frac{d\ln j}{d\ln E}\right|_m .$$

Growth at frozen $m$ means negative differential conductivity: in a stronger field the electrons move faster, but attachment removes so many that the current drops.

## (e) Negative ions that respond

**Linearize both balances. Find the trace $T$ and determinant $\Delta$ of the linear system, the stability conditions, and the limit in which part (c) is recovered.**

**Solution.** By (b), $\delta E$ depends on $\delta n$ alone. With $p=n+m$ the coefficients are

$$A_{11}=\gamma_f,\qquad A_{12}=k_d,$$

$$A_{21}=\nu_a(1-s\hat\nu_a)-\beta m,\qquad A_{22}=-k_d-\beta(n+2m).$$

The steady state gives $k_d=D/\alpha$ and $\beta m=\nu_i/(1+\alpha)$. Also $n+2m=p+m$, so

$$\beta(p+m)=\frac{q\nu_i}{\alpha},\qquad q=1+\frac{\alpha}{1+\alpha}=\frac{1+2\alpha}{1+\alpha}.$$

The trace is

$$T=\gamma_f-\frac{D+q\nu_i}{\alpha}.$$

For the determinant, $\Delta=A_{11}A_{22}-A_{12}A_{21}$, multiply by $\alpha$:

$$\alpha\Delta=-(sG-D)(D+q\nu_i)-D\left[\nu_a-s\nu_a\hat\nu_a-\frac{\nu_i}{1+\alpha}\right].$$

Three groups simplify:

- $-sGD+Ds\nu_a\hat\nu_a=Ds\nu_i\hat\nu_i$, by the definition of $G$.
- $D^2-D\nu_a=-D\nu_i$.
- $qD\nu_i+D\nu_i/(1+\alpha)=2D\nu_i$, since $q+1/(1+\alpha)=2$.

The one term left over is $-q\nu_isG$. Hence

$$\Delta=\frac{\nu_i}{\alpha}\left[D(1+s\hat\nu_i)-q\,sG\right],\qquad \lambda_\pm=\frac T2\pm\sqrt{\frac{T^2}{4}-\Delta}.$$

Both roots have negative real parts if and only if $T<0$ and $\Delta>0$. Marginal cases aside, the state is unstable when $T>0$ or $\Delta<0$.

Now let $k_d$ decrease at fixed field, so that $\alpha$ grows while $D$ and $G$ stay put. Then $T=\gamma_f+O(1/\alpha)$ and $\Delta=O(1/\alpha)$. For $\gamma_f\ne0$ one root tends to $\gamma_f$ with an error of order $1/\alpha$, and the other, about $\Delta/\gamma_f$, tends to zero. If $\gamma_f<0$, this second root is negative as well provided $\Delta>0$. That is assured when $s\hat\nu_i\ge1$, because $sG<D$ and $q<2$ then give $q\,sG<2D\le D(1+s\hat\nu_i)$. Under this condition the one-equation criterion is the large-$\alpha$ limit of the two-species conditions, and it is least reliable near its own threshold, where $\gamma_f$ is itself small.

If $T$ passes through zero while $\Delta>0$, the roots are $\pm i\sqrt\Delta$ and the onset is oscillatory. The delay comes from the negative ions. When $s\hat\nu_a>1$, $A_{21}$ is negative: extra electrons lower the field and attachment, the negative-ion density then falls, and the detachment supply falls after it.

## (f) The static characteristic and two stable cases

**Relate $\Delta$ to the slope of the steady $j(E)$. Then examine a uniform plasma at fixed field, and a plasma without detachment.**

**Solution.** Along the steady states $\alpha=D/k_d$, so $d\ln\alpha/d\ln E=g$. From $n\propto\nu_i/[\alpha(1+\alpha)]$,

$$\frac{d\ln n}{d\ln E}=\hat\nu_i-g-\frac{\alpha}{1+\alpha}g=\hat\nu_i-qg,\qquad \frac{d\ln j}{d\ln E}=\hat\nu_i-qg+\frac1s .$$

Taking $D$ out of the bracket in $\Delta$ and using $G=gD$,

$$\Delta=\frac{\nu_iD}{\alpha}\left(1+s\hat\nu_i-qsg\right)=s\,\nu_ik_d\,\frac{d\ln j}{d\ln E}.$$

A falling static characteristic means $\Delta<0$ and instability at fixed current. A rising one does not ensure stability, because $T$ may still be positive. The static curve lets the negative ions adjust; the fast curve of part (d) does not.

*Fixed field.* For the uniform mode with the field held, $\delta E=0$, which is the formal replacement $s\to0$ in the coefficients. Then $T=-D-(D+q\nu_i)/\alpha<0$ and $\Delta=\nu_iD/\alpha>0$. This mode is stable: the instability needs the field to rise where electrons are scarce. Modes with $k\neq0$ keep the constraint of part (b) and can still grow in a column held at fixed voltage. A series resistor $R$ lies between the two cases: with $\rho=RI/V$, where $V$ is the column voltage and $I$ the current, $\delta E/E=-\rho\,\delta j/j$, so for the uniform mode $s$ is replaced by $1/(1/s+1/\rho)$. At the 55 Td state of part (g) the uniform mode is unstable for $\rho>1.58$.

*No detachment.* With $k_d=0$ the steady state needs $\nu_i=\nu_a=\nu$, and $A_{12}=0$. The roots are the diagonal elements

$$\lambda_1=s\nu(\hat\nu_a-\hat\nu_i),\qquad \lambda_2=-\beta(p+m).$$

If ionization is the steeper function of field, both are negative. Detachment makes the instability possible by allowing a steady state at a lower field, where ionization is too weak to offset the rise of attachment.

## (g) A worked case

**Take a gas at 1 Torr and 300 K, with $N=3.219\times10^{16}\ \mathrm{cm^{-3}}$ and reduced field $x=E/N$ in Td. The attachment and ionization coefficients are $A\exp(-B/x)$, with $A_a=10^{-10}$ and $A_i=4\times10^{-9}\ \mathrm{cm^3/s}$, $B_a=100$ and $B_i=500$ Td. Further, $v=7\times10^6(x/50)^{0.8}$ cm/s, $\beta=10^{-7}\ \mathrm{cm^3/s}$ and $k_d=6\times10^4\ \mathrm{s^{-1}}$. Is the state at 55 Td stable, and where does stability change?**

**Solution.** The rates are $\nu_a=5.225\times10^5$ and $\nu_i=1.451\times10^4\ \mathrm{s^{-1}}$, so $D=5.080\times10^5\ \mathrm{s^{-1}}$. The steady state has

$$\alpha=\frac{5.080\times10^5}{6\times10^4}=8.47,\qquad p=\frac{1.451\times10^4}{8.47\times10^{-7}}=1.71\times10^{10}\ \mathrm{cm^{-3}},$$

hence $n=p/9.47=1.81\times10^9\ \mathrm{cm^{-3}}$. With $v=7.555\times10^6$ cm/s the current density is 2.19 mA/cm².

The slopes are $\hat\nu_a=B_a/x=1.818$ and $\hat\nu_i=B_i/x=9.091$, and $s=1/0.8=1.25$. They give $G=8.181\times10^5\ \mathrm{s^{-1}}$ and

$$\gamma_f=(10.226-5.080)\times10^5=5.15\times10^5\ \mathrm{s^{-1}}.$$

For the two-species problem $q=1.894$, and

$$T=5.146\times10^5-\frac{5.080\times10^5+0.275\times10^5}{8.466}=4.51\times10^5\ \mathrm{s^{-1}},$$

$$\Delta=1714\,(6.280-1.937)\times10^6=7.44\times10^9\ \mathrm{s^{-2}}.$$

The roots are $4.34\times10^5$ and $1.71\times10^4\ \mathrm{s^{-1}}$. Both are real and positive: the state is unstable, with a growth time of 2.3 µs. The frozen-ion rate is 19% above the larger root. Integrating the nonlinear balances at fixed current from a relative electron perturbation of $10^{-7}$ gave a growth rate of $4.345\times10^5\ \mathrm{s^{-1}}$, measured between 5 and 8 growth times. A separate test of the large-$\alpha$ limit lowered $k_d$ by factors of 10 and 100 at this field; the error of $\gamma_f$ fell between the two by a factor of ten, to within 10%.

The static slope $d\ln j/d\ln E$ is $+6.84$, while the slope at frozen negative ions is $0.8-1.610=-0.81$. The slope of the static characteristic therefore gives no sign of this instability.

Raising the field multiplies ionization by a larger factor than attachment. The larger growth rate falls from $5.2\times10^5\ \mathrm{s^{-1}}$ at 50 Td to $3.1\times10^4$ at 65 Td, and at 70 Td small perturbations decay. The upper two-species limit is 66.0 Td, or 7.4 mA/cm², against 67.2 Td from the frozen-ion criterion. The equations also have a lower limit near 17 Td, but the electron density there is only about $2\times10^3\ \mathrm{cm^{-3}}$, too low for the model to apply. At the upper limit $\Delta>0$, so the onset is oscillatory, with frequency $\sqrt\Delta/2\pi=29$ kHz when ion motion is left out. In the range scanned, the unstable side is that of lower current. Without detachment, the balance $\nu_i=\nu_a$ would require 108 Td, where this model is stable.

## (h) What the model leaves out

**Size the omitted effects at 55 Td, and set the result beside a real oxygen column.**

**Solution.** The Maxwell time is 0.89 ns, so $\lambda\tau_M\approx4\times10^{-4}$. At a wavelength of 20 cm, $kv\tau_M\approx2\times10^{-3}$. A calculation with three species and Poisson's equation, still without ion motion, gives $4.338\times10^5\ \mathrm{s^{-1}}$ at that wavelength, close to the value of part (g).

The largest correction to the growth rate comes from the ions. With rough mobilities of 2000 and 3000 cm²/(V s) for positive and negative ions, they carry a current $\iota=0.104$ times that of the electrons. This current also grows with the field, so a smaller $\delta E$ restores the total. For frozen negative ions, and neglecting the small change of ion density, $s$ becomes

$$s'=\frac{1}{1/s+\iota}=\frac1{0.904}=1.11 .$$

This lowers $sG$ by about $1.2\times10^5\ \mathrm{s^{-1}}$. The three-species calculation with ion current and drift gives a growth rate of $3.37\times10^5\ \mathrm{s^{-1}}$ at 20 cm, a drop of $0.97\times10^5$, or 22%. The drop depends on wavelength, from about $0.6\times10^5$ at 5 cm to $1.2\times10^5$ at 50 cm, so the estimate suits the longer wavelengths.

The ion current also makes the pattern move. The electron flux is no longer uniform, since its variation must cancel that of the ion flux, $\iota nv\,\delta E/E=-s'\iota v\,\delta n$. Its divergence carries the perturbation at a speed of about $s'\iota v=9\times10^5$ cm/s. With all effects included, frequency times wavelength is $1.0$ to $1.2\times10^6$ cm/s for wavelengths from 5 to 50 cm, which is roughly 15 to 40% above this estimate. With rates that follow the local field, ion motion and electron diffusion also shift the upper stability limit, from 66 Td to between 61 and 65 Td at these wavelengths, and raise the onset frequency to between about 40 and 240 kHz, highest at the shortest wavelength.

Electron diffusion at a temperature of 2 eV, electron-ion recombination at $5\times10^{-8}\ \mathrm{cm^3/s}$ and a wall loss of $96\ \mathrm{s^{-1}}$ per positive ion, the rate for diffusion at the ion temperature in a tube of 2.5 cm radius, each change the 20 cm growth rate by less than 1% when the ions are at rest and the field is held at 55 Td. With moving ions the three together lower it by 3%, from $3.37$ to $3.26\times10^5\ \mathrm{s^{-1}}$. With everything included the rate is $2.1$, $3.3$ and $3.1\times10^5\ \mathrm{s^{-1}}$ at 5, 20 and 50 cm. The value at 5 cm is the least certain, and probably too high: the electron energy relaxation length is 0.17 cm, so $k$ times this length is 0.21, and the wavelength equals the tube diameter. Energy relaxation takes 22 ns, while gas heating and detacher build-up take roughly 12 and 17 ms. The electron energy therefore follows the growth, and the gas stays frozen during it.

The wall rate of $96\ \mathrm{s^{-1}}$ is too low for such a tube. A negative ion lives $1/k_d=17$ µs, far less than the roughly 1 ms it needs to drift across the radius, so $\alpha$ is set locally and the radial field is set by the electron temperature. A radial fluid model with Boltzmann electrons at 2 eV gives a loss of about $2.3\times10^3\ \mathrm{s^{-1}}$ per positive ion, more than the ionization supply $\nu_in/p\approx1.5\times10^3\ \mathrm{s^{-1}}$ at 55 Td. In this tube there is then no steady state at 55 Td, and at 60 and 65 Td the mean current density is about 0.5 and 2.6 mA/cm² in place of 3.9 and 6.7. The growth rate at a given field changes far less: for the axially uniform mode at fixed current it is $2.2\times10^5$ and $2.7\times10^4\ \mathrm{s^{-1}}$ at these fields, against $2.4\times10^5$ and $3.1\times10^4$ without walls. The densities and currents of part (g) therefore apply only to a wider column.

The parameters lie in the rough regime of an oxygen glow column near 1 Torr, where electrons are lost by dissociative attachment and recovered by detachment on oxygen atoms and metastable molecules. The rate laws are smooth models, not averages over measured cross sections, so the limit of 66 Td is not a prediction for oxygen. The gas temperature of 300 K is an idealization: in a steady column of this radius Joule heating would raise the axis above it, the more so at current densities of several mA/cm². The detacher density, here about 1% of the gas, is uncertain too; real columns can contain several times more. If $k_d$ is ten times larger at the same field, $\alpha=0.85$, $q=1.46$ and

$$T=5.15\times10^5-\left(6.0\times10^5+0.25\times10^5\right)\approx-1.1\times10^5\ \mathrm{s^{-1}},$$

while $\Delta\approx8\times10^{10}\ \mathrm{s^{-2}}$ is positive. The state is then stable, although $\gamma_f$ has not changed. For a strongly dissociated or excited gas the two-species conditions must replace the one-equation criterion. The remaining values are listed in the numerical output.

## Computed values

```
Pressure 1.0 Torr, gas 300 K, N = 3.219e+16 cm^-3
Attachment: A = 1.0e-10 cm^3/s, B = 100 Td
Ionization: A = 4.0e-09 cm^3/s, B = 500 Td
Drift: 7.0e+06 cm/s at 50 Td, log slope 0.8
Ion-ion recombination 1.0e-07 cm^3/s
Detachers 3.0e+14 cm^-3, coefficient 2.0e-10 cm^3/s
Detachment rate kd = 6.00e+04 1/s
Working point 55 Td, field 17.70 V/cm, v = 7.555e+06 cm/s
nu_a = 5.2248e+05 1/s, nu_i = 1.4509e+04 1/s
Log slopes: attach. 1.818, ioniz. 9.091
s = 1.250, G = 8.1807e+05 1/s, s*G = 1.0226e+06 1/s
nu_a - nu_i = 5.0797e+05 1/s, g = 1.610
alpha = 8.466, n = 1.810e+09, m = 1.533e+10 cm^-3
Electron current density 2.191 mA/cm2
Frozen-ion growth rate 5.1462e+05 1/s
Trace 4.5137e+05 1/s, determinant 7.4431e+09 1/s^2
Root 1: 4.3423e+05 +0.00e+00i 1/s
Root 2: 1.7141e+04 +0.00e+00i 1/s
Growth from time integration 4.3450e+05 1/s
Growth time 1/gamma = 2.303 us
d ln j/d ln E: static 6.840, frozen ions -0.810
Upper limit, frozen ions 67.17 Td
Upper limit, two species 66.02 Td
At that limit: j = 7.42 mA/cm2, f = 28.96 kHz
Balance field without detachment 108.43 Td
Scan: E/N (Td), nu_i/nu_a, alpha, j (mA/cm2), frozen, full (1/s)
  50 0.0134 7.16 1.121 5.862e+05 5.185e+05
  55 0.0278 8.47 2.191 5.146e+05 4.342e+05
  60 0.0509 9.62 3.933 3.672e+05 2.357e+05
  65 0.0850 10.54 6.683 1.318e+05 3.055e+04
  70 0.1319 11.16 11.009 -2.009e+05 -1.392e+05
Ion mobilities +/-: 2000, 3000 cm2/Vs; Te = 2.0 eV
Electron-ion recombination 5.0e-08 cm^3/s
Tube radius 2.5 cm, wall loss rate 95.7 1/s
Ion current / electron current 0.104
Growth (1/s) at 20 cm wavelength, effects added singly:
  none: 4.3382e+05
  ion current and drift: 3.3694e+05
  electron diffusion: 4.3379e+05
  electron-ion recombination: 4.3284e+05
  wall loss: 4.3380e+05
All effects: wavelength (cm), growth (1/s), |frequency| (kHz)
  5 2.0628e+05 201.36
  20 3.2638e+05 55.14
  50 3.1091e+05 23.95
Maxwell relaxation time 0.894 ns
Three-body attachment / nu_a = 1.98e-03 (K3 1e-30 cm^6/s)
Energy relaxation: 0.169 cm, 22.4 ns
Gas heating time 12.0 ms
Detacher build-up 17.2 ms (K 3e-10 cm^3/s)
```
